# Static or High-Frequency Screening for Excitons in GaAs and LiF

## Question

An electron and a hole in a polar crystal attract each other through a screened Coulomb interaction. The valence electrons are taken to screen instantly, an approximation examined at the end, and the ions screen only if they can follow the pair. A Bethe-Salpeter calculation with a frequency-independent kernel must choose one constant: $\varepsilon_\infty$ (electrons only) or $\varepsilon_0$ (electrons and ions). How much of the ionic screening does the exciton feel, how does that share scale with binding energy and LO-phonon energy, and which constant is better in GaAs and in LiF?

## Answer

### The ionic part of the interaction

Let $e^2$ include the factor $1/4\pi$ and the vacuum permittivity. For one undamped polar mode,

$$\varepsilon(\omega)=\varepsilon_\infty\frac{\omega_{LO}^2-\omega^2}{\omega_{TO}^2-\omega^2},\qquad \omega_{TO}^2=\omega_{LO}^2\frac{\varepsilon_\infty}{\varepsilon_0}.$$

In the inverse, write $\omega_{TO}^2-\omega^2=(\omega_{LO}^2-\omega^2)-(\omega_{LO}^2-\omega_{TO}^2)$ and use $\omega_{LO}^2-\omega_{TO}^2=\omega_{LO}^2(1-\varepsilon_\infty/\varepsilon_0)$:

$$\frac1{\varepsilon(\omega)}=\frac1{\varepsilon_\infty}-\beta\,\frac{\omega_{LO}^2}{\omega_{LO}^2-\omega^2},\qquad \beta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_0}.$$

At $\omega=0$ this is $1/\varepsilon_0$; far above $\omega_{LO}$ it is $1/\varepsilon_\infty$.

The frequency that matters is set by the energy of the pair while a phonon is in flight. Let the coupling be $g_q(e^{i\mathbf q\cdot\mathbf r_e}-e^{i\mathbf q\cdot\mathbf r_h})$ times the phonon displacement operator, with $g_q^2=2\pi e^2\beta\hbar\omega_{LO}/(Vq^2)$. For immobile charges, second-order exchange gives $2\sum_q g_q^2\cos(\mathbf q\cdot\mathbf r)/\hbar\omega_{LO}=+\beta e^2/r$. Added to $-e^2/(\varepsilon_\infty r)$, this is $-e^2/(\varepsilon_0 r)$, which confirms the coupling strength.

Now let the charges move. I assume parabolic isotropic bands, no thermal phonons, and a pair that propagates freely during the phonon's flight. The pair goes from $(\mathbf k,-\mathbf k)$ to $(\mathbf k',-\mathbf k')$, with $\mathbf q=\mathbf k'-\mathbf k$ up to sign. If the electron scatters first, the intermediate state has electron energy $T_e(k')$, hole energy $T_h(k)$ and one phonon. The exciton lies at $-E_b$, so the energy denominator is $\hbar\omega_{LO}+E_b+T_e(k')+T_h(k)$. If the hole scatters first, $k$ and $k'$ are exchanged. The opposite charges make the exchange repulsive:

$$K_{ph}=\frac{4\pi e^2\beta}{Vq^2}\,\frac12\left[\frac{\hbar\omega_{LO}}{\hbar\omega_{LO}+E_b+T_e(k')+T_h(k)}+(k\leftrightarrow k')\right].$$

The bracket with its factor $\tfrac12$ is the fraction of the static ionic screening that survives.

### Averaging over the exciton

Measure $k$ in units of the inverse exciton radius $1/a$ and energies in $E_b=\hbar^2/2\mu a^2$. Define

$$\lambda=\frac{\hbar\omega_{LO}}{E_b},\qquad s=\frac{\mu}{m_e}=\frac{m_h}{m_e+m_h}.$$

Then $T_e=sk^2$ and $T_h=(1-s)k^2$. With $\varphi(k)\propto(1+k^2)^{-2}$, the 1s average of $K_{ph}$, divided by its static value, is

$$f=\left\langle\frac{\lambda}{\lambda+1+s k'^2+(1-s)k^2}\right\rangle .$$

The average uses the positive weight $\varphi(k)\varphi(k')/|\mathbf k-\mathbf k'|^2$, normalized to one. The two time orders contribute equally because this weight is symmetric.

**Lower bound.** The function $1/y$ is convex, so the mean of $1/y$ is at least one over the mean of $y$. The mean of $k^2$ is easiest in real space, where the weight represents $1/r$ between 1s functions. From $-\nabla^2e^{-r}=(2/r-1)e^{-r}$,

$$\langle k^2\rangle=\frac{2\langle r^{-2}\rangle-\langle r^{-1}\rangle}{\langle r^{-1}\rangle}=\frac{2\cdot2-1}{1}=3.$$

By symmetry $\langle k'^2\rangle=3$ too. The mean denominator is $\lambda+4$, and $f\ge\lambda/(\lambda+4)$.

**Upper bound.** As a function of $s$, $f$ is convex and symmetric about $s=\tfrac12$, so it is largest when one mass is infinite, at $s=1$. There

$$f=\frac{\lambda\,\langle\varphi|\,r^{-1}(-\nabla^2+\gamma^2)^{-1}|\varphi\rangle}{\langle\varphi|r^{-1}|\varphi\rangle},\qquad\gamma=\sqrt{1+\lambda}.$$

Let the inverse operator acting on $e^{-r}$ give $u/r$. Then $-u''+\gamma^2u=re^{-r}$ with $u(0)=0$, and the decaying solution is

$$u=\frac{re^{-r}}{\lambda}-\frac{2}{\lambda^2}\left(e^{-r}-e^{-\gamma r}\right).$$

The denominator of $f$ is $4\pi\int re^{-2r}dr=4\pi/4$, so

$$f=4\lambda\int_0^\infty e^{-r}u\,dr=1-\frac8\lambda\left(\frac12-\frac1{1+\gamma}\right)=1-\frac{4(\gamma-1)}{\lambda(1+\gamma)}.$$

Since $\lambda=(\gamma-1)(\gamma+1)$,

$$\frac{\lambda}{\lambda+4}\le f\le1-\frac4{(1+\sqrt{1+\lambda})^2}.$$

For a slow lattice ($\lambda\ll1$), $f$ lies between about $\lambda/4$ and $\lambda/2$. For a fast lattice ($\lambda\gg1$), both bounds give $1-f\simeq4/\lambda$.

### The rule for choosing a constant

For a fixed 1s state, replacing the kernel by its $\varepsilon_\infty$ form makes an energy error of size $f\beta e^2/a$; the $\varepsilon_0$ form makes one of size $(1-f)\beta e^2/a$. For the kernel alone, with the gap and the 1s state held fixed, the crossover is $f=\tfrac12$. If the orbit is allowed to relax and the ionic part is large, the binding energies cross over at a smaller $f$, between 0.3 and 0.4 for the LiF constants used below. Comparing whole exciton levels, band edges included, moves the crossover to smaller $\lambda$, as shown further on.

The lower bound reaches $\tfrac12$ at $\lambda=4$, so above this $\varepsilon_0$ is better for any mass ratio. The upper bound reaches it when $(1+\gamma)^2=8$, that is, at $\lambda=\gamma^2-1=8-4\sqrt2\approx2.34$. Below this $\varepsilon_\infty$ represents the kernel better for any mass ratio. In between the masses matter; for equal masses the crossover is at 2.51.

### Numbers for the two crystals

The inputs are rough typical values.

| | GaAs | LiF |
|---|---|---|
| $m_e,\ m_h$ ($m_0$) | 0.067, 0.30 | 0.70, 3.0 |
| $\varepsilon_\infty,\ \varepsilon_0$ | 10.9, 12.9 | 1.93, 9.0 |
| $\hbar\omega_{LO}$ | 36 meV | 80 meV |

The hydrogenic binding energy is $R=(13.6\ \text{eV})(\mu/m_0)/\varepsilon^2$. Write $R_\infty$ and $R_0$ for its values with the two constants.

**GaAs.** With $\mu=0.0548\,m_0$, $R_\infty=6.27$ meV and $R_0=4.48$ meV. Hence $\lambda=36/6.27=5.7$ or $36/4.48=8.0$. Both exceed 4. The averages are $f=0.68$ and $0.74$, so static screening is the better constant. Hole masses of 0.08 and 0.50 $m_0$ give $\lambda=8.6$ and 5.3 with $R_\infty$, on the same side.

**LiF.** With $\mu=0.568\,m_0$, $R_\infty=2.07$ eV and $R_0=0.095$ eV. The first gives $\lambda=0.080/2.07=0.039$ and $f=0.018$: the kernel keeps about 2% of the ionic screening. Even the much larger $\varepsilon_0$ orbit has $\lambda=0.84$ and $f=0.27$. High-frequency screening is the better constant. For a fixed 1s state, the binding energy would have to fall below $80/2.34\approx34$ meV before this guarantee for the kernel lapsed; with a relaxed orbit the limit is roughly 60 meV, still far below 2 eV.

The choice can also be made self-consistent, by requiring $1/\varepsilon^*=1/\varepsilon_\infty-f\beta$ with $f$ evaluated at the binding energy that $\varepsilon^*$ produces. This gives $\varepsilon^*=12.3$ in GaAs and 1.96 in LiF.

### The band edge belongs to the choice

Phonons also lower the energies of the free electron and hole. To second order, a carrier of mass $m$ shifts by

$$-\sum_q\frac{g_q^2}{\hbar\omega_{LO}+\hbar^2q^2/2m}=-\alpha\hbar\omega_{LO},\qquad \alpha=\beta\sqrt{\frac{(13.6\ \text{eV})\,m/m_0}{\hbar\omega_{LO}}}.$$

An $\varepsilon_\infty$ kernel therefore belongs with the clamped-ion gap, and an $\varepsilon_0$ kernel with the polaron gap. A fair comparison places both exciton levels on one energy scale, here with its zero at the clamped-ion gap.

The full one-phonon energy restores what $K_{ph}$ omits: the self-energies inside the exciton and the Coulomb attraction during the phonon's flight. With $M=m_e+m_h$ and $H$ the relative Hamiltonian with $\varepsilon_\infty$, it is

$$E_{ph}=-\sum_q g_q^2\left\langle A_q^\dagger\frac1{H+R_\infty+\hbar\omega_{LO}+\hbar^2q^2/2M}A_q\right\rangle,$$

where $A_q=e^{is\mathbf q\cdot\mathbf r}-e^{-i(1-s)\mathbf q\cdot\mathbf r}$. Infinitely fast phonons would reduce the binding, to first order, by $\beta e^2/a=2R_\infty(1-x)$, where $x=\varepsilon_\infty/\varepsilon_0$ and $R_\infty=e^2/(2\varepsilon_\infty a)$. Let $F$ be the actual reduction divided by this value, so that the binding from the polaron edges is

$$B=R_\infty-(\alpha_e+\alpha_h)\hbar\omega_{LO}-E_{ph}=R_\infty[1-2F(1-x)].$$

Including the edges moves the crossover. For a small ionic part ($1-x\ll1$), the $\varepsilon_\infty$ level is too high by $-E_{ph}=(\alpha_e+\alpha_h)\hbar\omega_{LO}-2F(1-x)R_\infty$, and the static level by $2(1-F)(1-x)R_\infty$. When the two errors are equal, $F$ cancels and $(\alpha_e+\alpha_h)\hbar\omega_{LO}=2(1-x)R_\infty$. Inserting $\alpha$ and $R_\infty$ gives $\alpha_e\hbar\omega_{LO}=(1-x)R_\infty\sqrt{\lambda/s}$, and the hole has $1-s$ in place of $s$. The levels therefore cross over at

$$\lambda=\frac{4}{\left(1/\sqrt s+1/\sqrt{1-s}\right)^2}\le\frac12.$$

Between this value and 2.34, $\varepsilon_\infty$ represents the kernel better, yet $\varepsilon_0$ with the polaron gap gives the better level. GaAs lies above both crossovers. In LiF $1-x$ is not small, so it needs its own argument.

**GaAs.** The couplings are weak, $\alpha_e=0.07$ and $\alpha_h=0.15$, and $F\approx0.926$. A finer mesh and larger cutoffs moved $F$ by 0.0006 to 0.9267, and carrying the momentum integral to infinity lowers it by a further 0.0003, so the third digit is uncertain by about one unit. Thus

$$B=6.27\,[1-2(0.926)(0.155)]=4.47\ \text{meV},$$

against 4.48 meV with $\varepsilon_0$ and 6.27 meV with $\varepsilon_\infty$. The near-perfect agreement is partly a cancellation. The finite phonon frequency raises $B$ by $2(1-F)(1-x)R_\infty\approx0.14$ meV above the first-order static value. About 0.09 meV of this is the polaron mass increase $m\to m(1+\alpha/6)$, which adds $R_\infty[s\alpha_e+(1-s)\alpha_h]/6$ and makes $1-F$ fall only as $\lambda^{-1/2}$ for a fast lattice. The model treats its masses as bare band masses, whereas measured masses already contain this increase. The second-order term contained in $R_0=x^2R_\infty$ raises that energy by $(1-x)^2R_\infty\approx0.15$ meV. A fair accuracy for the static constant is therefore a few percent of the binding energy. Since $F$ exceeds $f$, the kernel fraction alone overstates the retardation here.

**LiF.** Here $\alpha_e=4.4$ and $\alpha_h=9.2$, so second order gives sizes, not reliable values. A variational argument avoids the expansion. In the state "1s exciton, no phonons" the linear coupling averages to zero, so the exciton level of this model lies at or below $-R_\infty=-2.07$ eV. Feynman's variational method puts the polaron gap shift at 1.33 eV, and the static choice then predicts $-0.095-1.33=-1.43$ eV. That is above $-2.07$ eV, so the $\varepsilon_\infty$ level is nearer to the model's true level. The polaron shift would have to be some 0.65 eV larger to upset this argument.

The binding counted from relaxed polaron edges is a different matter. The one-phonon value is 1.15 eV, 0.92 eV from $R_\infty$ and 1.06 eV from $R_0$: almost a tie, at a coupling where the value is not dependable. The near-tie is an accident of these parameters, but scaling shows why the relaxed binding can lie far from $R_\infty$ although $f$ is small. In units of $R_\infty$, the second-order edge shifts fall as $\sqrt\lambda$, and the Feynman shifts at the LiF couplings fall more slowly still, roughly as $\lambda^{0.3}$, whereas $f$ and the phonon energy $E_{ph}$ inside the exciton fall nearly as $\lambda$. The lost edge shifts therefore dominate the change in binding. The preference for $\varepsilon_\infty$ in LiF thus applies to the kernel and to the level measured from the clamped-ion gap; neither constant is a good guide to the relaxed binding.

### Real crystals

Measured bindings are roughly 4 meV in GaAs and between one and two eV in LiF, so the model has the right scales. Its weakest assumption differs between the two.

In GaAs the exciton radius, 11 to 12 nm, far exceeds the 0.57 nm lattice constant, and the continuum picture is sound. A single hole mass stands in for the degenerate heavy and light bands; the range of masses tried above does not change the choice. Temperature is the main limit. At 300 K, $k_BT=26$ meV exceeds the binding energy and each LO mode holds about 0.33 phonons, so the zero-phonon formula does not apply. At 10 K, $k_BT=0.86$ meV.

In LiF the radius is 0.18 nm, less than the 0.40 nm lattice constant. The 2.07 eV is then only a scale, though the decision has a wide margin in $\lambda$. The polaron shifts are also only scales: the strongly coupled hole polaron would have a radius of only about 0.2 nm, less than the 0.29 nm spacing between fluorine ions, and real holes in LiF self-trap on a pair of them, which a continuum model cannot describe. Electronic screening also lags. Treating the 26 eV valence plasmon as the boson in $f$ gives a lag of $1-f=0.19$. Taken alone, this removes $0.19(1-1/1.93)\approx0.09$ from the electronic screening and deepens the level by about $2R_\infty\varepsilon_\infty(0.09)\approx0.7$ eV. A pole of the same strength placed by the f-sum rule, at $26/\sqrt{1-1/1.93}\approx37$ eV, would give about 0.55 eV. Self-energy and Coulomb corrections, not computed for this part, may change that figure considerably. The kernel shift itself is towards weaker screening, away from $\varepsilon_0$. The corresponding lag in GaAs is 0.002.

The remaining values are in the numerical output.

## Computed results

```
Weighted mean of k^2 (scaled): 3.0000
Crossover LO/binding ratio, one mass infinite: 2.343
Crossover LO/binding ratio, equal masses: 2.508
Full share F at ratio 100, equal masses: 0.9873
GaAs inputs: m_e 0.067, m_h 0.3 (m0); eps_inf 10.9, eps_0 12.9
GaAs inputs: LO energy 36 meV; lattice constant 0.565 nm
GaAs reduced mass 0.0548 m0; s 0.817
GaAs binding with eps_inf: 6.272 meV
GaAs binding with eps_0: 4.478 meV
GaAs LO/binding ratio: 5.7399 (eps_inf), 8.040 (eps_0)
GaAs kernel fraction f: 0.6827 (eps_inf 1s), 0.7441 (eps_0 1s)
GaAs bounds on f (eps_inf 1s): 0.5893 to 0.6907
GaAs self-consistent constant eps*: 12.285
GaAs ratio for m_h = 0.08, 0.5 m0: 8.622, 5.321
GaAs full share F: 0.9267; convergence shift -0.0006
GaAs one-phonon binding from polaron edges: 4.470 meV
GaAs coupling constants: electron 0.072, hole 0.151
GaAs polaron gap shift: weak 8.029, Feynman 8.042 meV
GaAs exciton from clamped gap, one-phonon: -12.499 meV
GaAs same, eps_inf recipe: -6.272 meV
GaAs same, eps_0 recipe, weak edge: -12.507 meV
GaAs same, eps_0 recipe, Feynman edge: -12.520 meV
GaAs exciton radius: 10.532 (eps_inf), 12.464 (eps_0) nm
GaAs LO phonons per mode at 300 K: 0.3306
GaAs valence plasmon 15.6 eV; electronic lag 1-f 0.0016
GaAs better constant: eps_0 (static)
LiF inputs: m_e 0.7, m_h 3.0 (m0); eps_inf 1.93, eps_0 9.0
LiF inputs: LO energy 0.08 eV; lattice constant 0.403 nm
LiF reduced mass 0.5676 m0; s 0.811
LiF binding with eps_inf: 2.073 eV
LiF binding with eps_0: 0.095 eV
LiF LO/binding ratio: 0.0386 (eps_inf), 0.839 (eps_0)
LiF kernel fraction f: 0.0179 (eps_inf 1s), 0.2701 (eps_0 1s)
LiF bounds on f (eps_inf 1s): 0.0096 to 0.0188
LiF self-consistent constant eps*: 1.958
LiF ratio for m_h = 1.0, 10.0 m0: 0.053, 0.033
LiF full share F: 0.2832; convergence shift -0.0000
LiF one-phonon binding from polaron edges: 1.151 eV
LiF coupling constants: electron 4.441, hole 9.194
LiF polaron gap shift: weak 1.091, Feynman 1.330 eV
LiF exciton from clamped gap, one-phonon: -2.241 eV
LiF same, eps_inf recipe: -2.073 eV
LiF same, eps_0 recipe, weak edge: -1.186 eV
LiF same, eps_0 recipe, Feynman edge: -1.426 eV
LiF exciton radius: 0.180 (eps_inf), 0.839 (eps_0) nm
LiF LO phonons per mode at 300 K: 0.0474
LiF valence plasmon 26.0 eV; electronic lag 1-f 0.1879
LiF better constant: eps_inf
Thermal energy at 300 K: 25.85 meV; at 10 K: 0.862 meV
```
